# Heat Flow Along Parallel Dislocations in a Single-Speed Debye Solid: verification in Python

```python
# RESULT UNDER TEST: parallel straight dislocations (along z) leave the lattice
# thermal conductivity along z unchanged when omega = v q with one common speed
# and all other scattering is isotropic and blind to polarization (Boltzmann
# equation with the phonon speeds of the perfect solid); they lower the
# conductivity across z.
# Symbols: q wavevector, theta its angle from the line, s = sin(theta),
# mu = cos(theta), N line density, b Burgers length, nu Poisson ratio,
# B = b(1-2nu)/(1-nu), gamma: local speed = v(1 - gamma*dilatation),
# modelled as a change of mass density at fixed stiffness, without shear strain,
# 1/tau0 = A omega^2 all other scattering,
# lambda1 = N gamma^2 B^2 omega/(4 s^2) in-plane momentum-loss rate,
# r = N gamma^2 B^2 omega tau0/4.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import dft

gauss = np.polynomial.legendre.leggauss


def gauss_on(lo, hi, n):
    x, w = gauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---- Test: full T-matrix of line defects on a lattice of scalar springs ----
def lattice_leak(kinked):
    """Largest T element that changes q_z, relative to the largest element."""
    nx, ny, nz = 6, 6, 8
    size = nx * ny * nz

    def site(x, y, z):
        return ((x % nx) * ny + y % ny) * nz + z % nz

    def add_bond(mat, i, j, stiffness):
        mat[i, i] += stiffness
        mat[j, j] += stiffness
        mat[i, j] -= stiffness
        mat[j, i] -= stiffness

    host = np.zeros((size, size))
    defect = np.zeros((size, size))
    steps = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
    for x in range(nx):
        for y in range(ny):
            for z in range(nz):
                for dx, dy, dz in steps:
                    add_bond(host, site(x, y, z),
                             site(x + dx, y + dy, z + dz), 1.0)
    for x0, y0, strength in [(1, 1, 0.5), (4, 3, -0.3)]:
        for z in range(nz):
            x = x0 + (1 if kinked and z >= nz // 2 else 0)
            for dx, dy, dz in steps:
                add_bond(defect, site(x, y0, z),
                         site(x + dx, y0 + dy, z + dz), strength)
    green = np.linalg.inv((2.3 + 0.1j) * np.eye(size) - host - defect)
    t_matrix = defect + defect @ green @ defect
    waves = np.kron(np.kron(dft(nx), dft(ny)), dft(nz)) / np.sqrt(size)
    t_q = np.abs(waves.conj().T @ t_matrix @ waves)
    t_q = t_q.reshape(nx * ny, nz, nx * ny, nz).max(axis=(0, 2))
    return (t_q - np.diag(np.diag(t_q))).max() / t_q.max()


leak_straight = lattice_leak(False)
leak_kinked = lattice_leak(True)
assert leak_straight < 1e-10
assert leak_kinked > 1e-2


# ---- Test: Boltzmann equation on a grid of directions, heat flow along z ----
def kappa_z_on_sphere(ring_rate, azimuth_modulation):
    n_mu, n_phi = 10, 16
    x, w = gauss(n_mu)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    mu = np.repeat(x, n_phi)
    az = np.tile(phi, n_mu)
    weight = np.repeat(w, n_phi) / (2 * n_phi)
    sine = np.sqrt(1 - mu**2)
    cos_angle = (np.outer(mu, mu)
                 + np.outer(sine, sine) * np.cos(az[:, None] - az[None, :]))
    kernel = np.exp(2 * cos_angle) * weight[None, :]
    isotropic = np.diag(kernel.sum(axis=1)) - kernel
    ring_mean = np.kron(np.eye(n_mu), np.ones((n_phi, n_phi)) / n_phi)
    ring = ring_rate * (np.eye(mu.size) - ring_mean)
    loss = np.diag(1 + azimuth_modulation * np.cos(2 * az))
    g = np.linalg.solve(loss + isotropic + ring, mu)
    return np.sum(weight * mu * g)


iso_ratio = kappa_z_on_sphere(5.0, 0.0) / kappa_z_on_sphere(0.0, 0.0)
aniso_ratio = kappa_z_on_sphere(5.0, 0.8) / kappa_z_on_sphere(0.0, 0.8)
assert abs(iso_ratio - 1) < 1e-9
assert aniso_ratio < 0.98      # azimuth-dependent losses break the result


# ---- Test: broken lines, independent segments with short-range potential ----
def segment_loss(q_length, rate_tau):
    """Fractional loss of kappa_zz for segments with q*length = q_length."""
    mu, w = gauss(500)
    diff = mu[:, None] - mu[None, :]
    kernel = (rate_tau * q_length / (2 * np.pi)
              * np.sinc(q_length * diff / (2 * np.pi))**2 * w[None, :])
    collision = np.diag(kernel.sum(axis=1)) - kernel
    g = np.linalg.solve(np.eye(mu.size) + collision, mu)
    return 1 - np.sum(w * mu * g) / np.sum(w * mu**2)


segment_ratios = []
for q_length in (50.0, 200.0):
    numeric = segment_loss(q_length, 0.01) / 0.01
    segment_ratios.append(numeric)
    assert abs(numeric / (3 / (np.pi * q_length)) - 1) < 0.03

# ---- Test: elastic field of an edge dislocation (b along x) ----
X, Y, NU, BURG = sp.symbols('x y nu b', positive=True)
R2 = X**2 + Y**2
ux = BURG / (2 * sp.pi) * (sp.atan(Y / X) + X * Y / (2 * (1 - NU) * R2))
uy = -BURG / (2 * sp.pi) * ((1 - 2 * NU) / (4 * (1 - NU)) * sp.log(R2)
                            + (X**2 - Y**2) / (4 * (1 - NU) * R2))
div = sp.diff(ux, X) + sp.diff(uy, Y)
claimed = -BURG * (1 - 2 * NU) / (1 - NU) / (2 * sp.pi) * Y / R2
assert sp.simplify(div - claimed) == 0
for u, axis in ((ux, X), (uy, Y)):
    navier = ((1 - 2 * NU) * (sp.diff(u, X, 2) + sp.diff(u, Y, 2))
              + sp.diff(div, axis))
    assert sp.simplify(navier) == 0

# ---- Test: Fourier transform of y/r^2 is -2 pi i Qy/Q^2 ----
Qx, Qy, damping = 1.2, 1.6, 0.02
dr = 0.01
rad = (np.arange(4000) + 0.5) * dr
ang = 2 * np.pi * np.arange(300) / 300
phase = np.outer(rad, Qx * np.cos(ang) + Qy * np.sin(ang))
transform = np.sum(np.exp(-1j * phase) * np.sin(ang)[None, :]
                   * np.exp(-damping * rad**2)[:, None]) * dr * 2 * np.pi / 300
assert abs(transform - (-2j * np.pi * Qy / (Qx**2 + Qy**2))) < 1e-3

# ---- Test: golden-rule momentum-loss rate, broadened energy delta ----
# Units v = q = N = gamma = B = 1; three hexagonal Burgers directions.
for theta in (0.6, 1.2):
    k_in, width = np.sin(theta), 1e-3
    k_out, k_w = gauss_on(k_in - 8 * width / k_in, k_in + 8 * width / k_in, 200)
    chi = 2 * np.pi * (np.arange(6000) + 0.5) / 6000
    K, CH = np.meshgrid(k_out, chi, indexing='ij')
    dqx, dqy = K * np.cos(CH) - k_in, K * np.sin(CH)
    dq2 = dqx**2 + dqy**2
    strain2 = sum((-dqx * np.sin(t) + dqy * np.cos(t))**2
                  for t in (0, np.pi / 3, 2 * np.pi / 3)) / 3 / dq2**2
    omega_out = np.sqrt(np.cos(theta)**2 + K**2)
    delta = (np.exp(-(omega_out - 1)**2 / (2 * width**2))
             / (width * np.sqrt(2 * np.pi)))
    integrand = 2 * np.pi * strain2 * delta * (1 - np.cos(CH)) * K
    rate = (np.sum(integrand * k_w[:, None]) * 2 * np.pi / 6000
            / (2 * np.pi)**2)
    assert abs(rate / (1 / (4 * np.sin(theta)**2)) - 1) < 0.01


# ---- Test: in-plane Boltzmann solution against closed angular factor ----
def across_factor(r):
    root = np.sqrt(1 + r)
    return 1.5 * (2 / 3 - r + r**2 * np.arctanh(1 / root) / root)


n_ring = 400
ring_phi = 2 * np.pi * np.arange(n_ring) / n_ring
separation = ring_phi[:, None] - ring_phi[None, :]
half_sin2 = np.sin(separation / 2)**2
np.fill_diagonal(half_sin2, np.inf)
for r_test in (0.2, 2.0):
    total = 0.0
    for m, wt in zip(*gauss_on(0.0, 1.0, 14)):
        s2 = 1 - m**2
        kern = r_test / (4 * np.pi * s2) / half_sin2 * 2 * np.pi / n_ring
        op = np.eye(n_ring) + np.diag(kern.sum(axis=1)) - kern
        drive = np.sqrt(s2) * np.cos(ring_phi)
        total += wt * np.mean(drive * np.linalg.solve(op, drive))
    assert abs(3 * total / across_factor(r_test) - 1) < 0.01


# ---- Test: strongest loss by conversion between branches of unequal speed ----
def conversion_loss(ratio):
    """Loss of kappa_zz at complete mixing; ratio = v_L/v_T, equal tau0."""
    return ((2 + ratio**2 - 9 / (2 + 1 / ratio**2)) / ratio**3
            / (2 + 1 / ratio))


def conversion_loss_numeric(ratio, mixing=1e6):
    speeds2 = np.array([1.0, ratio**2])
    states = np.array([2.0, 1.0]) / speeds2
    share = states / states.sum()
    op = np.eye(2) + mixing * (np.eye(2) - np.outer(np.ones(2), share))
    free = mixed = 0.0
    for qz, wt in zip(*gauss_on(0.0, 1 / ratio, 20)):
        vz = speeds2 * qz
        free += wt * np.sum(states * vz * vz)
        mixed += wt * np.sum(states * vz * np.linalg.solve(op, vz))
    for qz, wt in zip(*gauss_on(1 / ratio, 1.0, 20)):
        free += wt * states[0] * qz**2
        mixed += wt * states[0] * qz**2
    return 1 - mixed / free


# ---- Worked example: rough GaN-like layer, lines along the growth axis ----
kB, hbar = const.k, const.hbar
T = 300.0
v_T, v_L = 4100.0, 8000.0
a_lat, c_lat = 0.32e-9, 0.52e-9
b_len, nu, gamma = a_lat, 0.2, 1.0
A = 4e-17
v = (3 / (2 / v_T**3 + 1 / v_L**3))**(1 / 3)
cell = np.sqrt(3) / 2 * a_lat**2 * c_lat
q_D = (6 * np.pi**2 / cell)**(1 / 3)
B = b_len * (1 - 2 * nu) / (1 - nu)
assert abs(conversion_loss_numeric(v_L / v_T) - conversion_loss(v_L / v_T)) < 1e-4


def mode_heat(omega):
    x = hbar * omega / (kB * T)
    return kB * (x / 2 / np.sinh(x / 2))**2


q, q_w = gauss_on(0.0, q_D, 200)
omega = v * q
spectrum = q_w * q**2 / (2 * np.pi**2) * mode_heat(omega) * v**2 / (A * omega**2)
kappa_along = spectrum.sum()
q_mean = np.sum(spectrum * q) / kappa_along
w_mean = v * q_mean


def r_value(density, frequency):
    return density * gamma**2 * B**2 / (4 * A * frequency)


def kappa_across(density):
    return np.sum(spectrum * across_factor(r_value(density, omega)))


def kappa_along_false(density):
    """Wrong recipe: lambda1 added to the total rate for flow along z."""
    m, wt = gauss_on(0.0, 1.0, 200)
    s2 = 1 - m**2
    r = r_value(density, omega)[:, None]
    return np.sum(spectrum * np.sum(3 * wt * m**2 * s2 / (s2 + r), axis=1))


# Test: direct sum over wavevectors in one octant of the Debye sphere
n_grid = 80
h = q_D / n_grid
axis_q = (np.arange(n_grid) + 0.5) * h
gx, gy, gz = np.meshgrid(axis_q, axis_q, axis_q, indexing='ij')
g2 = gx**2 + gy**2 + gz**2
inside = g2 < q_D**2
gx, gz, g2 = gx[inside], gz[inside], g2[inside]
w3 = v * np.sqrt(g2)
N_high = 1e16
lam = N_high * gamma**2 * B**2 * w3 / (4 * (1 - gz**2 / g2))
pref = 3 * 8 * h**3 / (2 * np.pi)**3 * mode_heat(w3) * v**2
sum_along = np.sum(pref * gz**2 / g2 / (A * w3**2))
sum_across = np.sum(pref * gx**2 / g2 / (A * w3**2 + lam))
sum_false = np.sum(pref * gz**2 / g2 / (A * w3**2 + lam))
assert abs(sum_along / kappa_along - 1) < 0.01
assert abs(sum_across / kappa_across(N_high) - 1) < 0.01
assert abs(sum_false / kappa_along_false(N_high) - 1) < 0.01

# Neglected effects for the numbers of the example
G = 2 * np.pi / c_lat
exposed = np.where(q > G / 2, 1 - np.clip(G / q - 1, 0, 1)**3, 0.0)
umklapp_share = np.sum(spectrum * exposed) / kappa_along
segment = 10e-9
segment_ratio = 3 / (np.pi * q_mean * segment)
tilt = np.radians(5.0)
tilt_loss = np.sin(tilt)**2 * (1 - kappa_across(N_high) / kappa_along)
ray = quad(lambda x: 1 / (1 + x**2), -np.inf, np.inf)[0]
born_phase = gamma * q_mean * B / (2 * np.pi) * ray
assert abs(born_phase / (gamma * q_mean * B / 2) - 1) < 1e-8

print("TESTS")
print(f"q_z-changing part of T, straight lines: {leak_straight:.1e}")
print(f"q_z-changing part of T, kinked lines: {leak_kinked:.3f}")
print(f"kappa_zz with/without lines, isotropic losses: {iso_ratio:.6f}")
print(f"kappa_zz with/without lines, azimuthal losses: {aniso_ratio:.4f}")
print(f"z-rate/in-plane rate, q*length = 50: {segment_ratios[0]:.5f}")
print(f"z-rate/in-plane rate, q*length = 200: {segment_ratios[1]:.5f}")
print("INPUTS (rough GaN-like values)")
print(f"temperature: {T:.0f} K")
print(f"transverse, longitudinal speed: {v_T/1e3:.1f}, {v_L/1e3:.1f} km/s")
print(f"lattice lengths a, c: {a_lat*1e9:.2f}, {c_lat*1e9:.2f} nm")
print(f"Burgers length b: {b_len*1e9:.2f} nm")
print(f"Poisson ratio: {nu:.2f}; gamma: {gamma:.1f}")
print(f"A in 1/tau0 = A omega^2: {A:.1e} s")
print("DERIVED")
print(f"common (Debye-average) speed v: {v/1e3:.3f} km/s")
print(f"Debye wavevector: {q_D*1e-9:.2f} 1/nm")
print(f"Debye temperature: {hbar*v*q_D/kB:.0f} K")
print(f"effective length B: {B*1e9:.3f} nm")
print(f"mean heat-carrying q: {q_mean*1e-9:.2f} 1/nm")
print(f"omega at mean q: {w_mean:.3e} rad/s")
print(f"1/tau0 at mean q: {A*w_mean**2:.3e} 1/s")
print(f"mean free path v*tau0 at mean q: {v/(A*w_mean**2)*1e9:.0f} nm")
r_mean = r_value(N_high, w_mean)
print(f"lambda1 at mean q, 90 deg, 1e12 cm^-2: {r_mean*A*w_mean**2:.3e} 1/s")
print(f"r at mean q, 1e12 cm^-2: {r_mean:.4f}")
print(f"factor F(r) at mean q, 1e12 cm^-2: {across_factor(r_mean):.4f}")
print("CONDUCTIVITY in W/(m K)")
print(f"along the lines, any density: {kappa_along:.1f}")
for n_cm in (1e9, 1e10, 1e11, 1e12):
    dens = n_cm * 1e4
    print(f"N = {n_cm:.0e} cm^-2: across {kappa_across(dens):.2f}, "
          f"false along {kappa_along_false(dens):.2f}")
drop = 1 - kappa_across(N_high) / kappa_along
false_drop = 1 - kappa_along_false(N_high) / kappa_along
print(f"drop across the lines at 1e12 cm^-2: {100*drop:.1f} %")
print(f"false drop along the lines at 1e12 cm^-2: {100*false_drop:.1f} %")
print("NEGLECTED EFFECTS")
print(f"largest loss by branch conversion, equal lifetimes: {100*conversion_loss(v_L/v_T):.1f} %")
print(f"core reciprocal period 2 pi/c: {G*1e-9:.2f} 1/nm")
print(f"heat share open to q_z jumps of 2 pi/c: {100*umklapp_share:.0f} %")
print(f"segment length assumed: {segment*1e9:.0f} nm")
print(f"z-rate/in-plane rate for such segments: {100*segment_ratio:.1f} %")
print(f"common tilt assumed: {np.degrees(tilt):.0f} deg")
print(f"loss along film normal by tilt, 1e12 cm^-2: {100*tilt_loss:.3f} %")
print(f"phase shift of a ray along b beside a line, mean q: {born_phase:.2f} rad")
print(f"line spacing at 1e12 cm^-2: {1e9/np.sqrt(N_high):.0f} nm")
print("checks complete")
```

Running it gives:

```
TESTS
q_z-changing part of T, straight lines: 3.2e-16
q_z-changing part of T, kinked lines: 0.542
kappa_zz with/without lines, isotropic losses: 1.000000
kappa_zz with/without lines, azimuthal losses: 0.9568
z-rate/in-plane rate, q*length = 50: 0.01909
z-rate/in-plane rate, q*length = 200: 0.00477
INPUTS (rough GaN-like values)
temperature: 300 K
transverse, longitudinal speed: 4.1, 8.0 km/s
lattice lengths a, c: 0.32, 0.52 nm
Burgers length b: 0.32 nm
Poisson ratio: 0.20; gamma: 1.0
A in 1/tau0 = A omega^2: 4.0e-17 s
DERIVED
common (Debye-average) speed v: 4.593 km/s
Debye wavevector: 10.87 1/nm
Debye temperature: 381 K
effective length B: 0.240 nm
mean heat-carrying q: 5.32 1/nm
omega at mean q: 2.441e+13 rad/s
1/tau0 at mean q: 2.383e+10 1/s
mean free path v*tau0 at mean q: 193 nm
lambda1 at mean q, 90 deg, 1e12 cm^-2: 3.515e+09 1/s
r at mean q, 1e12 cm^-2: 0.1475
factor F(r) at mean q, 1e12 cm^-2: 0.8301
CONDUCTIVITY in W/(m K)
along the lines, any density: 181.9
N = 1e+09 cm^-2: across 181.75, false along 181.08
N = 1e+10 cm^-2: across 180.58, false along 177.10
N = 1e+11 cm^-2: across 173.13, false along 159.22
N = 1e+12 cm^-2: across 137.86, false along 105.86
drop across the lines at 1e12 cm^-2: 24.2 %
false drop along the lines at 1e12 cm^-2: 41.8 %
NEGLECTED EFFECTS
largest loss by branch conversion, equal lifetimes: 9.8 %
core reciprocal period 2 pi/c: 12.08 1/nm
heat share open to q_z jumps of 2 pi/c: 34 %
segment length assumed: 10 nm
z-rate/in-plane rate for such segments: 1.8 %
common tilt assumed: 5 deg
loss along film normal by tilt, 1e12 cm^-2: 0.184 %
phase shift of a ray along b beside a line, mean q: 0.64 rad
line spacing at 1e12 cm^-2: 10 nm
checks complete
```
